# Why relativity matters for light molecules at chemical accuracy: a numerical check

```python
# Result under test: relativity changes atomisation energies of light molecules
# by amounts that matter at chemical accuracy (1 kcal/mol).
#   D = sum E(atoms) - E(molecule);  shift = scalar part - atomic SO lowerings
# Scalar part: Hartree-Fock with spin-free one-electron X2C, checked against
# first-order mass-velocity + Darwin energies. Spin-orbit (SO) part: full
# one- and two-electron Breit-Pauli operator in an atomic LS term, H = A L.S.
# Z: nuclear charge, alpha: fine-structure constant. Internal unit: hartree.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from pyscf import gto, scf, lib

lib.num_threads(1)
alpha = const.fine_structure
EV = const.physical_constants['Hartree energy in eV'][0]
KJ = const.e * const.N_A / 1000.0            # kJ/mol per eV
chem = 1000 * const.calorie / (const.N_A * const.e)   # 1 kcal/mol in eV


def spin_orbit_energy(mol, Z, up, down, first_p):
    """One- and two-electron SO energy of a determinant (z components)."""
    n = mol.nao
    Pa, Pb = up @ up.conj().T, down @ down.conj().T
    D, S = Pa + Pb, (Pa - Pb) / 2
    with mol.with_rinv_origin((0.0, 0.0, 0.0)):
        W = mol.intor('int1e_prinvxp', comp=3)[2]
    # orientation: l_z/r^3 must be positive for the m=+1 function x+iy
    phase = -1j * np.sign(W[first_p, first_p + 1])
    one = alpha**2 / 2 * Z * np.trace(phase * W @ S)
    g = mol.intor('int2e_p1vxp1', comp=3).reshape(3, n, n, n, n)[2]
    gm = g.reshape(n * n, n * n)

    def direct(A, B):
        return A.T.ravel() @ (gm @ B.T.ravel())

    def exchange(P):
        return np.trace(np.einsum('ijkl,jk->il', g, P) @ P)

    two = -alpha**2 / 2 * phase * (direct(S, D) + 2 * direct(D, S)
                                   - 1.5 * (exchange(Pa) - exchange(Pb)))
    assert abs(np.imag(one)) < 1e-10 and abs(np.imag(two)) < 1e-10
    return np.real(one), np.real(two)


N_S, N_P = 14, 10


def average_atom(symbol, Z, n_p, spin):
    """Configuration-average HF for 1s2 2s2 2p^n; returns mol and orbitals."""
    shells = [[0, [0.07 * 2.6**k, 1.0]] for k in range(N_S)]
    shells += [[1, [0.05 * 2.5**k, 1.0]] for k in range(N_P)]
    mol = gto.M(atom=symbol, basis={symbol: shells}, spin=spin, verbose=0)
    n = mol.nao
    S, T = mol.intor('int1e_ovlp'), mol.intor('int1e_kin')
    h = T + mol.intor('int1e_nuc')
    eri = mol.intor('int2e', aosym='s1').reshape(n, n, n, n)
    M = (eri - 0.5 * eri.transpose(0, 3, 1, 2)).reshape(n * n, n * n)

    def G(P):
        return (M @ P.ravel()).reshape(n, n)

    s_id = np.arange(N_S)
    z_id = np.arange(N_S + 2, n, 3)
    frac, open_scale = n_p / 6, (n_p - 1) / 5
    Gc, Gp = np.zeros((n, n)), np.zeros((n, n))
    Dc, Dp = np.zeros((n, n)), np.zeros((n, n))
    for cycle in range(150):
        Fs = h + Gc + frac * Gp
        Fp = h + Gc + open_scale * Gp
        cs = eigh(Fs[np.ix_(s_id, s_id)], S[np.ix_(s_id, s_id)])[1][:, :2]
        cp = eigh(Fp[np.ix_(z_id, z_id)], S[np.ix_(z_id, z_id)])[1][:, 0]
        s_orb, p_orb = np.zeros((n, 2)), np.zeros((n, 3))
        s_orb[s_id] = cs
        for k in range(3):
            p_orb[N_S + k::3, k] = cp
        new_c, new_p = 2 * s_orb @ s_orb.T, 2 * p_orb @ p_orb.T
        change = abs(new_c - Dc).max() + abs(new_p - Dp).max()
        mix = 1.0 if cycle == 0 else 0.6
        Dc, Dp = Dc + mix * (new_c - Dc), Dp + mix * (new_p - Dp)
        Gc, Gp = G(Dc), G(Dp)
        if change < 1e-8:
            break
    assert change < 1e-8
    total = (np.sum(h * (Dc + frac * Dp)) + 0.5 * np.sum(Dc * Gc)
             + frac * np.sum(Dc * Gp)
             + 0.5 * frac * open_scale * np.sum(Dp * Gp))
    kinetic = np.sum(T * (Dc + frac * Dp))
    assert abs(total / kinetic + 1) < 1e-3       # virial theorem
    plus = (p_orb[:, 0] + 1j * p_orb[:, 1]) / np.sqrt(2)
    return mol, s_orb, plus, p_orb[:, 2], plus.conj()


def angular_momentum(j):
    m = np.arange(j, -j - 1, -1)
    raising = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return ((raising + raising.T) / 2, (raising - raising.T) / 2j, np.diag(m))


def term_levels(A, L, S):
    LS = sum(np.kron(a, b) for a, b in
             zip(angular_momentum(L), angular_momentum(S)))
    return np.linalg.eigvalsh(A * LS)


# ---- spin-orbit levels of the free F and C atoms
molF, sF, plusF, zeroF, minusF = average_atom('F', 9, 5, 1)
upF = np.column_stack([sF, plusF, zeroF, minusF])
downF = np.column_stack([sF, plusF, zeroF])
F_one, F_two = spin_orbit_energy(molF, 9, upF, downF, N_S)
A_F = (F_one + F_two) / (1 * 0.5)
levels_F = term_levels(A_F, 1, 0.5)
low_F = -levels_F[0] * EV
split_F = (levels_F[-1] - levels_F[0]) * EV
assert A_F < 0 and np.isclose(low_F, split_F / 3, rtol=1e-8)
assert np.allclose(levels_F[:4], levels_F[0])    # J=3/2 lies lowest
assert abs(split_F - 0.050) < 0.005              # rough measured size
closed = spin_orbit_energy(molF, 9, upF, upF, N_S)
assert max(abs(x) for x in closed) < 1e-10

molC, sC, plusC, zeroC, minusC = average_atom('C', 6, 2, 2)
C_one, C_two = spin_orbit_energy(
    molC, 6, np.column_stack([sC, plusC, zeroC]), sC, N_S)
A_C = C_one + C_two
levels_C = term_levels(A_C, 1, 1)
low_C = -levels_C[0] * EV
assert A_C > 0 and levels_C[1] - levels_C[0] > 0.5 * A_C   # J=0 single

# one-electron ion: Breit-Pauli splitting against exact Dirac energies
zi = np.arange(N_S + 2, molF.nao, 3)
h_ion = molF.intor('int1e_kin') + molF.intor('int1e_nuc')
S_ion = molF.intor('int1e_ovlp')
c_ion = eigh(h_ion[np.ix_(zi, zi)], S_ion[np.ix_(zi, zi)])[1][:, 0]
p_ion = np.zeros((molF.nao, 1), complex)
p_ion[N_S::3, 0] = c_ion / np.sqrt(2)
p_ion[N_S + 1::3, 0] = 1j * c_ion / np.sqrt(2)
none = np.zeros((molF.nao, 0))
ion_one, ion_two = spin_orbit_energy(molF, 9, p_ion, none, N_S)
assert abs(ion_two) < 1e-9 * abs(ion_one)        # no self-interaction


def dirac_n2(j, Z):
    k = j + 0.5
    gamma = np.sqrt(k * k - (Z * alpha)**2)
    return (1 / np.sqrt(1 + (Z * alpha / (2 - k + gamma))**2) - 1) / alpha**2


split_dirac = dirac_n2(1.5, 9) - dirac_n2(0.5, 9)
levels_ion = term_levels(2 * ion_one, 1, 0.5)
split_ion = levels_ion[-1] - levels_ion[0]
assert abs(split_ion / split_dirac - 1) < 0.01   # (Z alpha)^2 corrections and finite basis

# distant p electron outside a 1s pair must feel the charge Z-2
far = gto.M(atom='F', basis={'F': [[0, [50.0, 1.0]], [1, [0.001, 1.0]]]},
            spin=1, verbose=0)
core = np.array([[1.0], [0], [0], [0]])
outer = np.array([[0], [1], [1j], [0]]) / np.sqrt(2)
far_one, far_two = spin_orbit_energy(far, 9, np.hstack([core, outer]), core, 1)
screened = 9 * (far_one + far_two) / far_one
assert abs(screened - 7) < 0.01


# ---- scalar relativity in atoms and molecules
def run_nonrel(atom, spin, basis):
    mol = gto.M(atom=atom, spin=spin, basis=basis, verbose=0)
    mf = (scf.UHF if spin else scf.RHF)(mol)
    mf.conv_tol, mf.max_cycle = 1e-10, 100
    mf.kernel()
    assert mf.converged
    return mf


def scalar_set(atom, spin, basis):
    """Energies in eV: nonrelativistic, X2C shift, mass-velocity, Darwin."""
    nr = run_nonrel(atom, spin, basis)
    mol = nr.mol
    dm = np.asarray(nr.make_rdm1())
    rel = (scf.UHF if spin else scf.RHF)(mol).sfx2c1e()
    rel._eri = nr._eri
    rel.conv_tol, rel.max_cycle = 1e-10, 100
    rel.kernel(dm0=dm)
    assert rel.converged
    D = dm.sum(axis=0) if spin else dm
    S, T = mol.intor('int1e_ovlp'), mol.intor('int1e_kin')
    V, W = mol.intor('int1e_nuc'), mol.intor('int1e_pnucp')
    SiT = np.linalg.solve(S, T)
    mass = -alpha**2 / 2 * T @ SiT
    VT = V @ SiT
    darwin = alpha**2 / 4 * (W - VT - VT.T)
    return EV * np.array([nr.e_tot, rel.e_tot - nr.e_tot,
                          np.sum(D * mass), np.sum(D * darwin)])


big = 'unc-def2-tzvp'
trial = np.array([1.50, 1.56, 1.62])
curve = [run_nonrel(f'Li 0 0 0; F 0 0 {r}', 0, big).e_tot for r in trial]
a2, a1, a0 = np.polyfit(trial - 1.56, np.array(curve) - curve[1], 2)
bond = 1.56 - a1 / (2 * a2)
assert a2 > 0 and 1.50 < bond < 1.62
Li = scalar_set('Li', 1, big)
F = scalar_set('F', 1, big)
LiF = scalar_set(f'Li 0 0 0; F 0 0 {bond}', 0, big)
D_LiF = Li + F - LiF

small = 'unc-ccpvdz'
r_CF = 1.32
q = r_CF / np.sqrt(3)
geometry = (f'C 0 0 0; F {q} {q} {q}; F {-q} {-q} {q}; '
            f'F {-q} {q} {-q}; F {q} {-q} {-q}')
D_CF4 = (scalar_set('C', 2, small) + 4 * scalar_set('F', 1, small)
         - scalar_set(geometry, 0, small))

for D in (D_LiF, D_CF4):     # higher orders in alpha^2 and orbital relaxation
    assert abs(D[2] + D[3] - D[1]) < 3e-4 + 0.05 * abs(D[1])

total_LiF = D_LiF[1] - low_F
so_CF4 = -(4 * low_F + low_C)
total_CF4 = D_CF4[1] + so_CF4
assert D_CF4[1] < 0 and abs(total_CF4) > chem
assert abs(total_LiF) < chem
rough_Cl = 0.11                                  # rough measured splitting, eV
levels_Cl = term_levels(-1.0, 1, 0.5)
so_Cl4 = 4 * rough_Cl * levels_Cl[0] / (levels_Cl[-1] - levels_Cl[0])


def show(label, value, unit='eV', digits=4):
    print(f'{label}: {value:.{digits}f} {unit}')


show('Chemical accuracy, 1 kcal/mol', chem)
show('(Z alpha)^2 for F', (9 * alpha)**2, '(no unit)', 5)
print('-- Spin-orbit, free atoms')
show('F: one-electron part of J=3/2 energy', F_one * EV, digits=5)
show('F: two-electron part of J=3/2 energy', F_two * EV, digits=5)
show('F: coupling constant A', A_F * EV, digits=5)
show('F: splitting J=1/2 minus J=3/2', split_F, digits=5)
show('F: lowering below term mean', low_F, digits=5)
show('C: coupling constant A', A_C * EV, digits=5)
show('C: lowering of J=0 below term mean', low_C, digits=5)
print('-- Checks of the spin-orbit operator')
show('F8+ 2p splitting, Breit-Pauli', split_ion * EV)
show('F8+ 2p splitting, exact Dirac', split_dirac * EV)
show('Charge felt outside 1s pair, Z=9', screened, '(no unit)')
print('-- LiF, Hartree-Fock, uncontracted def2-TZVP')
show('Bond length', bond, 'angstrom')
show('D without relativity', D_LiF[0])
show('Scalar shift of total energy, Li atom', Li[1])
show('Scalar shift of total energy, F atom', F[1])
show('Scalar shift of total energy, LiF', LiF[1])
show('Mass-velocity shift of D', D_LiF[2], digits=5)
show('Darwin shift of D', D_LiF[3], digits=5)
show('First-order scalar shift of D', D_LiF[2] + D_LiF[3], digits=5)
show('X2C scalar shift of D', D_LiF[1], digits=5)
show('Spin-orbit shift of D', -low_F, digits=5)
show('Total relativistic shift of D', total_LiF, digits=5)
show('Total relativistic shift of D', total_LiF * KJ, 'kJ/mol', 2)
show('D with relativity', D_LiF[0] + total_LiF)
print('-- CF4, Hartree-Fock, uncontracted cc-pVDZ')
show('Chosen C-F distance', r_CF, 'angstrom', 2)
show('D without relativity', D_CF4[0])
show('Mass-velocity shift of D', D_CF4[2])
show('Darwin shift of D', D_CF4[3])
show('First-order scalar shift of D', D_CF4[2] + D_CF4[3])
show('X2C scalar shift of D', D_CF4[1])
show('Spin-orbit shift of D', so_CF4)
show('Total relativistic shift of D', total_CF4)
show('Total relativistic shift of D', total_CF4 * KJ, 'kJ/mol', 1)
print('-- CCl4, spin-orbit of four Cl atoms only, rough')
show('Rough measured Cl splitting (input)', rough_Cl, digits=2)
show('Rough spin-orbit shift of D', so_Cl4, digits=2)
show('Rough spin-orbit shift of D', so_Cl4 * KJ, 'kJ/mol', 0)
print('verified')
```

Output:

```
Chemical accuracy, 1 kcal/mol: 0.0434 eV
(Z alpha)^2 for F: 0.00431 (no unit)
-- Spin-orbit, free atoms
F: one-electron part of J=3/2 energy: -0.02452 eV
F: two-electron part of J=3/2 energy: 0.00797 eV
F: coupling constant A: -0.03311 eV
F: splitting J=1/2 minus J=3/2: 0.04966 eV
F: lowering below term mean: 0.01655 eV
C: coupling constant A: 0.00168 eV
C: lowering of J=0 below term mean: 0.00335 eV
-- Checks of the spin-orbit operator
F8+ 2p splitting, Breit-Pauli: 0.2958 eV
F8+ 2p splitting, exact Dirac: 0.2979 eV
Charge felt outside 1s pair, Z=9: 6.9998 (no unit)
-- LiF, Hartree-Fock, uncontracted def2-TZVP
Bond length: 1.5582 angstrom
D without relativity: 3.8003 eV
Scalar shift of total energy, Li atom: -0.0184 eV
Scalar shift of total energy, F atom: -2.3697 eV
Scalar shift of total energy, LiF: -2.3757 eV
Mass-velocity shift of D: -0.03725 eV
Darwin shift of D: 0.02491 eV
First-order scalar shift of D: -0.01233 eV
X2C scalar shift of D: -0.01235 eV
Spin-orbit shift of D: -0.01655 eV
Total relativistic shift of D: -0.02890 eV
Total relativistic shift of D: -2.79 kJ/mol
D with relativity: 3.7714 eV
-- CF4, Hartree-Fock, uncontracted cc-pVDZ
Chosen C-F distance: 1.32 angstrom
D without relativity: 13.0916 eV
Mass-velocity shift of D: -0.1384 eV
Darwin shift of D: 0.0925 eV
First-order scalar shift of D: -0.0459 eV
X2C scalar shift of D: -0.0459 eV
Spin-orbit shift of D: -0.0696 eV
Total relativistic shift of D: -0.1155 eV
Total relativistic shift of D: -11.1 kJ/mol
-- CCl4, spin-orbit of four Cl atoms only, rough
Rough measured Cl splitting (input): 0.11 eV
Rough spin-orbit shift of D: -0.15 eV
Rough spin-orbit shift of D: -14 kJ/mol
verified
```
